# Why Electrostriction Gives Ferroelectric Tunnel Junctions Resistance Contrast Under Bias: a numerical check

```python
# Ferroelectric tunnel junction in which polarization P acts on thickness t.
# Result under test: the states +P_s and -P_s have equal resistance at zero
# bias, while at small voltage V
#     ln(R_plus/R_minus) = 2*beta0*d33*V + O(V^3),
#     d33 = 2*Q*eps0*chi*P_s/(1 + Q*P_s^2),  beta0 = -d ln(G)/dt.
# Q: electrostriction of the film clamped in plane; chi: susceptibility;
# G: tunnel conductance per area; R = V/J: static resistance times area.
# V > 0 makes a field along +z; state "plus" has P along +z.
# SI units inside, except barrier energies, which are in eV.
import numpy as np
from scipy.constants import e, hbar, h, k as k_B, m_e, epsilon_0 as eps0
from scipy.optimize import brentq

# Illustrative inputs for a thin clamped barrier, loosely based on barium
# titanate; P_s and chi are set independently, not taken from one material fit
t_par = 3.0e-9            # thickness at P = 0
P_s = 0.25                # spontaneous polarization, C/m^2
chi = 50.0
Q11, Q12 = 0.11, -0.045   # m^4/C^2
s11, s12 = 8.0e-12, -2.5e-12   # compliances, 1/Pa
phi = 1.0                 # barrier height, eV
m_b = 0.5 * m_e           # tunnelling mass
V_read = 0.1
temperature = 300.0

Q = Q11 - 2 * s12 * Q12 / (s11 + s12)
a = -1 / (2 * eps0 * chi)
b = -a / P_s**2
t0 = t_par * (1 + Q * P_s**2)
d33 = 2 * Q * eps0 * chi * P_s / (1 + Q * P_s**2)


def kappa_of(height, mass=m_b):
    return np.sqrt(2 * mass * e * height) / hbar


def G_closed(t, height=phi, mass=m_b):
    """Zero-bias conductance per area of a rectangular barrier, with the
    transmission prefactor set to one."""
    x = 2 * kappa_of(height, mass) * t
    return e**2 * (1 + x) * np.exp(-x) / (8 * np.pi**2 * hbar * t**2)


def beta_closed(t, height=phi, mass=m_b):
    kap = kappa_of(height, mass)
    return 2 * kap + 2 / t - 2 * kap / (1 + 2 * kap * t)


def solve_state(sign, V, l_left=0.0, l_right=0.0, E_int=0.0):
    """Solve the nonlinear polarization equation on one branch.
    l_left, l_right: effective screening lengths; E_int: internal field.
    Returns P, thickness, voltage across film, mean barrier shift (eV)."""
    L = l_left + l_right

    def thickness(P):
        return t_par * (1 + Q * P * P)

    def field(P):
        return (V - P * L / eps0) / (thickness(P) + L)

    def residual(P):
        return a * P + b * P**3 - field(P) - E_int

    P = brentq(residual, sign * P_s / np.sqrt(3), sign * 1.6 * P_s,
               xtol=1e-16, rtol=1e-14)
    E = field(P)
    sigma = P + eps0 * E
    shift = sigma * (l_left - l_right) / (2 * eps0)
    return P, thickness(P), E * thickness(P), shift


x_gl, w_gl = np.polynomial.legendre.leggauss(12)
x_q, w_q = np.polynomial.legendre.leggauss(48)


def conductance(V, t, drop, shift=0.0):
    """J/V at 0 K: sum over energy window, transverse momentum and the
    action of a tilted barrier, for one parabolic band and with the
    transmission prefactor set to one."""
    q_max = 40 * kappa_of(phi) / t
    q = 0.5 * q_max * (x_q + 1)            # transverse wavenumber squared
    energy = 0.5 * V * x_gl
    position = 0.5 * x_gl
    top = phi + shift + drop * position
    kap2 = (2 * m_b * e / hbar**2
            * (top[None, None, :] - energy[:, None, None])
            + q[None, :, None])
    action = t * np.sum(0.5 * w_gl * np.sqrt(kap2), axis=2)
    per_energy = np.exp(-2 * action) @ (0.5 * q_max * w_q) / (4 * np.pi)
    return 2 * e**2 / h * np.sum(0.5 * w_gl * per_energy)


def G_state(sign, V, frozen=False, **electrodes):
    P, t, drop, shift = solve_state(sign, V, **electrodes)
    return conductance(V, t0 if frozen else t, drop, shift)


def contrast(V, **options):
    """ln(R_plus/R_minus) from the full nonlinear calculation."""
    return np.log(G_state(-1, V, **options) / G_state(1, V, **options))


def differential_contrast(V, step=1e-3):
    slope = {}
    for s in (1, -1):
        up = (V + step) * G_state(s, V + step)
        down = (V - step) * G_state(s, V - step)
        slope[s] = (up - down) / (2 * step)
    return np.log(slope[-1] / slope[1])


# Clamped electrostriction from the elastic equations.
# Unknowns: in-plane stresses T1, T2 (units of 1/s11) and strain S3.
r = s12 / s11
matrix = np.array([[1, r, 0], [r, 1, 0], [r, r, -1]])
rhs = -np.array([Q12, Q12, Q11]) * P_s**2
S3 = np.linalg.solve(matrix, rhs)[2]
assert abs(S3 / (Q * P_s**2) - 1) < 1e-10

# Slopes of thickness against voltage in the two states
dv = 1e-3
slope_plus, slope_minus = [
    (solve_state(s, dv)[1] - solve_state(s, -dv)[1]) / (2 * dv)
    for s in (1, -1)]
assert abs(slope_plus / d33 - 1) < 1e-3
assert abs(slope_minus / d33 + 1) < 1e-3

# Coercive field of the polarization equation
P_grid = np.linspace(0, P_s, 20001)
E_c = 2 * abs(a) * P_s / (3 * np.sqrt(3))
assert abs(np.max(-(a * P_grid + b * P_grid**3)) / E_c - 1) < 1e-6

# Zero-bias conductance and its sensitivity to thickness
kappa = kappa_of(phi)
beta0 = beta_closed(t0)
G0 = conductance(0.0, t0, 0.0)
assert abs(G0 / G_closed(t0) - 1) < 1e-6
dt = 1e-13
beta_num = -np.log(conductance(0, t0 + dt, 0)
                   / conductance(0, t0 - dt, 0)) / (2 * dt)
assert abs(beta_num / beta0 - 1) < 1e-5


def G_exact_transmission(t, fermi=5.0):
    """Exact rectangular-barrier transmission, free-electron electrodes."""
    q_max = 40 * kappa / t0
    q = 0.5 * q_max * (x_q + 1)
    v_metal = np.sqrt(2 * m_e * e * fermi / hbar**2 - q) / m_e
    kap = np.sqrt(kappa**2 + q)
    v_bar = kap / m_b
    mismatch = (v_metal**2 + v_bar**2) / (2 * v_metal * v_bar)
    T = 1 / (1 + (mismatch * np.sinh(kap * t))**2)
    return 2 * e**2 / h * np.sum(0.5 * q_max * w_q * T) / (4 * np.pi)


beta_exact = -np.log(G_exact_transmission(t0 + dt)
                     / G_exact_transmission(t0 - dt)) / (2 * dt)
# two percent: the slowly varying transmission prefactor is left out of beta0
assert abs(beta_exact / beta0 - 1) < 0.02

# No contrast at zero bias; linear contrast with cubic remainder at finite bias
C_zero = contrast(0.0)
C_read = contrast(V_read)
C_linear = 2 * beta0 * d33 * V_read
assert abs(C_zero) < 1e-9
assert abs(contrast(0.01) / (2 * beta0 * d33 * 0.01) - 1) < 1e-3
assert abs(C_read / C_linear - 1) < 0.03      # cubic term at the read voltage
assert abs(contrast(-V_read) + C_read) < 1e-9
remainder_ratio = (C_read - C_linear) / (contrast(V_read / 2) - C_linear / 2)
assert abs(remainder_ratio - 8) < 0.8         # next odd power contributes
assert abs(differential_contrast(0.01) / (4 * beta0 * d33 * 0.01) - 1) < 0.01
C_diff = differential_contrast(V_read)

# Cases in which zero-bias contrast must appear, and one in which it must not
E_imprint = 1e7
C_imprint = contrast(0.0, E_int=E_imprint)
assert abs(C_imprint / (2 * beta0 * d33 * E_imprint * t0) - 1) < 0.01
equal = dict(l_left=1.5e-12, l_right=1.5e-12)
unequal = dict(l_left=2.0e-12, l_right=1.0e-12)
assert abs(contrast(0.0, **equal)) < 1e-9
C_unequal = contrast(0.0, **unequal)
t_gap = solve_state(1, 0, **unequal)[1] - solve_state(-1, 0, **unequal)[1]
assert abs(t_gap) < 1e-9 * t0 and abs(C_unequal) > 0.01
C_equal_read = contrast(V_read, **equal)
C_equal_frozen = contrast(V_read, frozen=True, **equal)

# Other neglected effects
P_p, t_p, _, _ = solve_state(1, V_read)
P_m, t_m, _, _ = solve_state(-1, V_read)
strain_gap = (t_p - t_m) / t0
deformation = 3.0         # rough barrier change per unit strain, eV
C_deform = np.log(G_closed(t0, phi - deformation * strain_gap / 2)
                  / G_closed(t0, phi + deformation * strain_gap / 2))
C_heavy = 2 * beta_closed(t0, mass=m_e) * d33 * V_read
kT = k_B * temperature / e
x_T, w_T = np.polynomial.legendre.leggauss(200)


def G_thermal(t):
    energy = 0.8 * x_T
    weight = 1 / (4 * kT * np.cosh(energy / (2 * kT))**2)
    return np.sum(0.8 * w_T * weight * G_closed(t, phi - energy))


beta_hot = -np.log(G_thermal(t0 + dt) / G_thermal(t0 - dt)) / (2 * dt)
richardson = 4 * np.pi * m_e * k_B**2 * e / h**3
G_thermionic = richardson * temperature**2 / kT * np.exp(-phi / kT)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("thickness at P = 0", t_par * 1e9, "nm")
show("spontaneous polarization", P_s * 100, "uC/cm2")
show("susceptibility", chi)
show("Q11", Q11, "m4/C2")
show("Q12", Q12, "m4/C2")
show("compliance s11", s11 * 1e12, "1/TPa")
show("compliance s12", s12 * 1e12, "1/TPa")
show("barrier height", phi, "eV")
show("tunnelling mass", m_b / m_e, "electron masses")
show("read voltage", V_read, "V")
show("clamped Q", Q, "m4/C2")
show("spontaneous strain Q*P_s^2", Q * P_s**2 * 100, "%")
show("zero-bias thickness, both states", t0 * 1e9, "nm", 5)
show("d33 from formula", d33 * 1e12, "pm/V")
show("thickness slope, plus state", slope_plus * 1e12, "pm/V")
show("thickness slope, minus state", slope_minus * 1e12, "pm/V")
show("P at read voltage, plus state", P_p * 100, "uC/cm2")
show("P at read voltage, minus state", P_m * 100, "uC/cm2")
show("linear thickness difference 2*d33*V", 2 * d33 * V_read * 1e12, "pm")
show("full thickness difference at read", (t_p - t_m) * 1e12, "pm")
show("kappa", kappa * 1e-9, "1/nm")
show("beta0 from formula", beta0 * 1e-9, "1/nm")
show("beta0 from exact transmission", beta_exact * 1e-9, "1/nm")
show("zero-bias resistance-area, unit prefactor", 1e12 / G0, "ohm um2")
show("R plus at read, unit prefactor", 1e12 / G_state(1, V_read), "ohm um2", 5)
show("R minus at read, unit prefactor", 1e12 / G_state(-1, V_read), "ohm um2", 5)
print(f"ln(R+/R-) at zero bias: {abs(C_zero):.9f}")
show("ln(R+/R-) at read, linear formula", C_linear)
show("ln(R+/R-) at read, full", C_read)
show("R+/R- - 1 at read, full", np.expm1(C_read) * 100, "%", 3)
show("remainder ratio when V doubles", remainder_ratio, "", 3)
show("ln ratio of differential resistances at read", C_diff)
show("internal field assumed", E_imprint * 1e-8, "MV/cm")
show("zero-bias ln(R+/R-) with internal field", C_imprint, "", 3)
show("left screening length, unequal case", unequal["l_left"] * 1e12, "pm")
show("right screening length, unequal case", unequal["l_right"] * 1e12, "pm")
show("zero-bias ln(R+/R-), unequal screening", C_unequal, "", 3)
show("each screening length, equal case", equal["l_left"] * 1e12, "pm")
show("read ln(R+/R-), equal screening", C_equal_read, "", 3)
show("same with thickness frozen", C_equal_frozen, "", 3)
show("assumed barrier change per unit strain", deformation, "eV")
show("read ln(R+/R-) from that change alone", C_deform, "", 3)
show("linear ln(R+/R-) with free-electron mass", C_heavy, "", 3)
show("temperature", temperature, "K")
show("beta0 at this temperature", beta_hot * 1e-9, "1/nm")
show("thermal/cold tunnel conductance", G_thermal(t0) / G0, "", 3)
show("thermionic (free-electron mass)/tunnel conductance", G_thermionic / G0, "", 2)
show("read field", V_read / t0 * 1e-8, "MV/cm", 3)
show("coercive field of the model", E_c * 1e-8, "MV/cm", 3)
print("no test failed")
```

It prints:

```
thickness at P = 0: 3 nm
spontaneous polarization: 25 uC/cm2
susceptibility: 50
Q11: 0.11 m4/C2
Q12: -0.045 m4/C2
compliance s11: 8 1/TPa
compliance s12: -2.5 1/TPa
barrier height: 1 eV
tunnelling mass: 0.5 electron masses
read voltage: 0.1 V
clamped Q: 0.06909 m4/C2
spontaneous strain Q*P_s^2: 0.4318 %
zero-bias thickness, both states: 3.013 nm
d33 from formula: 15.23 pm/V
thickness slope, plus state: 15.23 pm/V
thickness slope, minus state: -15.23 pm/V
P at read voltage, plus state: 26.36 uC/cm2
P at read voltage, minus state: -23.37 uC/cm2
linear thickness difference 2*d33*V: 3.046 pm
full thickness difference at read: 3.073 pm
kappa: 3.623 1/nm
beta0 from formula: 7.592 1/nm
beta0 from exact transmission: 7.604 1/nm
zero-bias resistance-area, unit prefactor: 3.9e+08 ohm um2
R plus at read, unit prefactor: 3.7531e+08 ohm um2
R minus at read, unit prefactor: 3.667e+08 ohm um2
ln(R+/R-) at zero bias: 0.000000000
ln(R+/R-) at read, linear formula: 0.02312
ln(R+/R-) at read, full: 0.02323
R+/R- - 1 at read, full: 2.35 %
remainder ratio when V doubles: 8.53
ln ratio of differential resistances at read: 0.04459
internal field assumed: 0.1 MV/cm
zero-bias ln(R+/R-) with internal field: 0.00697
left screening length, unequal case: 2 pm
right screening length, unequal case: 1 pm
zero-bias ln(R+/R-), unequal screening: 0.279
each screening length, equal case: 1.5 pm
read ln(R+/R-), equal screening: 0.0307
same with thickness frozen: 0.0061
assumed barrier change per unit strain: 3 eV
read ln(R+/R-) from that change alone: 0.0319
linear ln(R+/R-) with free-electron mass: 0.0322
temperature: 300 K
beta0 at this temperature: 7.499 1/nm
thermal/cold tunnel conductance: 1.14
thermionic (free-electron mass)/tunnel conductance: 2.6e-08
read field: 0.332 MV/cm
coercive field of the model: 1.09 MV/cm
no test failed
```
